# Thermal Stress in a Copper Film Cooled on a GaAs Wafer

## Problem

A copper film 1.0 µm thick covers one face of a GaAs (100) wafer 600 µm thick. The film is firmly bonded, and its outer face is free. Film and wafer are cooled together from 393 K to 293 K. The supplied data are

- biaxial modulus of the film, $M_f=190$ GPa;
- expansion mismatch, $\Delta\alpha=\alpha_f-\alpha_s=11.0$ ppm/K, averaged over the cooling interval, with $\alpha_f=17.0$ ppm/K for copper and $\alpha_s=6.0$ ppm/K for GaAs.

Where they are needed, take Poisson's ratio of the film as $\nu=0.34$ and its flow strength as 300 MPa. For the cubic elastic constants $C_{11},C_{12},C_{44}$ take 168, 121, 75 GPa for copper and 119, 54, 59 GPa for GaAs. All these are rough typical inputs; their last digits serve only to make the arithmetic definite.

1. Derive the stress that the cooling produces in the film, with its sign, and calculate it.
2. The wafer is not perfectly rigid. By what fraction does its deformation lower the film stress, and how strongly does the wafer bend?
3. How much do temperature-dependent properties alter the answer?
4. Copper grains are elastically anisotropic. What stresses arise in grains with a (100) or a (111) plane parallel to the film?
5. Is it reasonable to treat the film as elastic?

## Solution

### 1. The thermal stress

**The strain.** Let $\Delta T=T_{\rm end}-T_{\rm start}=-100$ K, and let $\theta=-\Delta T=100$ K be the amount of cooling. Take the film to be free of stress at the start. Consider a length $L$ in the plane of the film. If the film were detached, this length would become $L(1+\alpha_f\Delta T)$. The same length of a thick wafer becomes $L(1+\alpha_s\Delta T)$, because a thin film can hardly deform it; question 2 examines this assumption.

The bond forces the film to have the wafer's length. Its elastic strain is measured from its own stress-free length at the final temperature:

$$
\varepsilon=\frac{1+\alpha_s\Delta T}{1+\alpha_f\Delta T}-1
=\frac{(\alpha_s-\alpha_f)\Delta T}{1+\alpha_f\Delta T}
=\frac{\Delta\alpha\,\theta}{1-\alpha_f\theta}.
$$

Here $\alpha_f\theta=0.0017$, so replacing the denominator by 1 changes the strain by only 0.17 percent of its value. Then

$$
\varepsilon=\Delta\alpha\,\theta
=(11.0\times10^{-6}\ {\rm K^{-1}})(100\ {\rm K})
=1.10\times10^{-3},
$$

or 0.110 percent. The strain is positive: copper tries to shrink more than GaAs, and the wafer holds it stretched.

**The stress.** Let $x$ and $y$ lie in the film and $z$ along its normal. Count tension as positive. Far from the edges nothing varies with $x$ or $y$, so force balance along $z$ reduces to $\partial\sigma_{zz}/\partial z=0$. Since $\sigma_{zz}$ vanishes at the free face, it vanishes throughout the film. For a film that is elastically isotropic, the two in-plane directions are equivalent, and $\sigma_{xx}=\sigma_{yy}=\sigma$.

Hooke's law, with $E$ for Young's modulus, gives

$$
\varepsilon=\frac{1}{E}\left[\sigma_{xx}-\nu(\sigma_{yy}+\sigma_{zz})\right]
=\frac{1}{E}(\sigma-\nu\sigma)
=\frac{1-\nu}{E}\,\sigma .
$$

Solving for $\sigma$ and inserting the strain,

$$
\sigma=M_f\,\Delta\alpha\,\theta,\qquad M_f=\frac{E}{1-\nu}.
$$

The supplied biaxial modulus already contains the factor $1/(1-\nu)$, which must not be applied again. Numerically,

$$
\sigma=(190\times10^{9}\ {\rm Pa})(1.10\times10^{-3})
=2.09\times10^{8}\ {\rm Pa}=209\ {\rm MPa}.
$$

The film is in tension at 209 MPa, or 0.209 GPa. Neither thickness appears in the result. The force carried per unit width of film does depend on the film thickness $h_f$:

$$
F=\sigma h_f=(209\times10^{6}\ {\rm Pa})(1.0\times10^{-6}\ {\rm m})=209\ {\rm N/m}.
$$

**Sign and special cases.** If the two expansion coefficients were equal, the stress would vanish, however large the cooling. Heating from a stress-free state reverses the sign and compresses the film. If the film already carries a stress $\sigma_0$ at 393 K, for example from plating, linear elasticity with a constant modulus gives a final stress $\sigma_0+209$ MPa. The calculated number is then the change in stress.

A different constraint gives a different modulus. Suppose a strip is held along $x$ but is free to contract along both $y$ and $z$. Then $\sigma_{yy}=\sigma_{zz}=0$, and Hooke's law gives $\sigma_{xx}=E\varepsilon$. With $E=(1-\nu)M_f=0.66\times190=125.4$ GPa, the stress is 138 MPa. The continuous film is under higher stress because it is also pulled along $y$: that pull would shorten it along $x$ by the Poisson effect, and additional tension along $x$ is needed to prevent this.

**The thickness.** The film is free to change its thickness. The elastic part of that strain is

$$
\varepsilon_{zz}=-\frac{\nu}{E}(\sigma_{xx}+\sigma_{yy})
=-\frac{2\nu\sigma}{E}
=-\frac{2\nu}{1-\nu}\,\varepsilon ,
$$

which equals −0.113 percent. The ordinary thermal contraction, $\alpha_f\Delta T=-0.17$ percent, comes in addition. The film therefore thins by about 0.28 percent in all.

**Edges.** At a free side edge the stress normal to that edge must be zero. The full force $F$ is built up by shear at the bond. If the shear stress has a mean size $\tau$ over a length $\ell$, force balance requires $\tau\ell=\sigma h_f$, or $\ell=h_f\sigma/\tau$. A mean shear stress of one fifth of $\sigma$, for instance, needs a length of 5 µm. This length is only a rough scale for the build-up. The wafer also deforms near the edge, so the film stress approaches its uniform value gradually. The uniform result applies at points many transfer lengths away from every edge.

### 2. The wafer gives way slightly

The stretched film pulls inward on the face of the wafer. Measure $z$ from the middle plane of the wafer towards the film, and let $h_s$ be the wafer thickness. Relative to a wafer that has cooled freely, write the in-plane strain of the wafer as

$$
e(z)=e_0+\kappa z ,
$$

where $e_0$ is a uniform strain and $\kappa$ describes bending. The wafer is strained equally in both in-plane directions, so its own biaxial modulus $M_s$ applies. For GaAs (100) this is 124.0 GPa, from the formula for $M_{100}$ derived in question 4.

No external force or moment acts. The film force $F$ must therefore be balanced by the wafer. For $h_f\ll h_s$ the force acts at $z=h_s/2$, and

$$
\int_{-h_s/2}^{h_s/2}M_s(e_0+\kappa z)\,dz=M_sh_se_0=-F,
$$

$$
\int_{-h_s/2}^{h_s/2}M_s(e_0+\kappa z)z\,dz
=\frac{M_sh_s^3}{12}\,\kappa=-\frac{Fh_s}{2}.
$$

In each integral the term odd in $z$ drops out. The solutions are

$$
e_0=-\frac{F}{M_sh_s},\qquad
\kappa=-\frac{6F}{M_sh_s^2}.
$$

The second is Stoney's formula. At the face that carries the film, the strain is

$$
e(h_s/2)=-\frac{F}{M_sh_s}-\frac{3F}{M_sh_s}
=-\frac{4F}{M_sh_s}.
$$

One quarter of this shortening comes from uniform compression and three quarters from bending. It relieves the film by the stress $4M_fF/(M_sh_s)$. To first order in the thickness ratio we may put $F=\sigma h_f$ with the unrelieved $\sigma$, so the fractional loss is

$$
\frac{4M_fh_f}{M_sh_s}
=\frac{4(190)(1.0)}{(124.0)(600)}=0.0102 .
$$

The loss is 1.02 percent of the rigid-wafer stress. Solving the force and moment balance with the finite film thickness included gives 1.01 percent and a mean film stress of 206.9 MPa. The thick-wafer assumption is thus good to about one percent here.

The size of the curvature is

$$
|\kappa|=\frac{6(209\ {\rm N/m})}
{(124.0\times10^9\ {\rm Pa})(600\times10^{-6}\ {\rm m})^2}
=0.0281\ {\rm m^{-1}}.
$$

The full balance gives 0.0279 m⁻¹, a radius of about 36 m. The negative sign of $\kappa$ means that the film side is the shorter one: the wafer becomes concave towards the copper. This is the bending due to the cooling alone, for a wafer free to bend.

If the wafer is instead clamped flat, $\kappa=0$ and only the uniform compression remains. The loss falls to a quarter of its former value, about 0.26 percent. In the other direction, thinning the wafer to 100 µm with the same film and strain makes the first-order loss six times larger, about 6 percent, and the curvature 36 times larger, about 1 m⁻¹. The loss varies as $1/h_s$ and the curvature as $1/h_s^2$. The film stress itself changes only modestly, because the loss is still a small fraction of it. These linear formulas require a deflection small compared with the wafer thickness; at a curvature of 1 m⁻¹ this restricts the 100 µm case to a piece about a centimetre across or smaller.

### 3. Properties that vary with temperature

The strain depends on the integral of the mismatch over temperature. Since the supplied value is the mean over the interval, the product $\Delta\alpha\,\theta$ already equals this integral. Suppose instead that 11.0 ppm/K were the value at 293 K, and that the mismatch rose with temperature at a rough rate $s=0.007$ ppm/K². Then

$$
\varepsilon=\int_{T_{\rm end}}^{T_{\rm start}}
\left[\Delta\alpha+s(T-T_{\rm end})\right]dT
=\Delta\alpha\,\theta+\frac{s\theta^2}{2}.
$$

The increase, relative to $\Delta\alpha\,\theta$, is

$$
\frac{s\theta}{2\Delta\alpha}=\frac{0.007\times100}{2\times11.0}=0.032,
$$

or 3.2 percent.

The modulus enters differently. An elastic film has a stress set by its present strain and its present modulus. For a film that starts free of stress, the appropriate modulus is therefore the one at 293 K. Taking a rough fall of 0.035 percent per kelvin on heating, the modulus changes by 3.5 percent over the interval. If the supplied 190 GPa had been determined at 393 K, the calculated stress would be too low by about that amount. If it belongs to 293 K, no correction is needed.

### 4. Stress in individual grains

The number 190 GPa describes an average film. A copper crystal is much stiffer in some directions than in others. Assume that every grain takes the same in-plane strain $\varepsilon$ from the wafer and has no traction on its free face, and neglect the forces between neighbouring grains. This last step requires grains many film thicknesses wide, for the same reason as at a free edge: load is transferred over a length of several thicknesses. It is also valid for a film made wholly of (100) or wholly of (111) grains.

**A (100) plane parallel to the film.** The film axes coincide with the cube axes. The condition $\sigma_{zz}=0$ reads

$$
2C_{12}\varepsilon+C_{11}\varepsilon_{zz}=0
\quad\Rightarrow\quad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon .
$$

The in-plane stress is $(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_{zz}$, so

$$
M_{100}=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}
=168+121-\frac{2(121)^2}{168}=114.7\ {\rm GPa}.
$$

**A (111) plane parallel to the film.** The normal is $\mathbf n=(1,1,1)/\sqrt3$ in cube axes. Let $\varepsilon_n$ be the strain along it, and put $g=\varepsilon-\varepsilon_n$. The strain tensor is

$$
\varepsilon_{ij}=\varepsilon\,\delta_{ij}-g\,n_in_j ,\qquad n_in_j=\tfrac13 .
$$

All diagonal components equal $\varepsilon-g/3$, and all off-diagonal ones equal $-g/3$. With $B=C_{11}+2C_{12}$, the diagonal and off-diagonal stresses are

$$
p=B\left(\varepsilon-\frac g3\right),\qquad
q=-\frac{2C_{44}g}{3}.
$$

Such a stress tensor has $\mathbf n$ as a principal axis, so there is no shear traction on the face. The normal stress is $p+2q$, and setting it to zero gives

$$
B\varepsilon-\frac{(B+4C_{44})g}{3}=0
\quad\Rightarrow\quad
g=\frac{3B\varepsilon}{B+4C_{44}} .
$$

For a unit vector $\mathbf t$ in the plane, $t_1+t_2+t_3=0$. Squaring this sum shows that the off-diagonal products $t_it_j$ add up to −1. The in-plane stress is therefore $p-q$. Since $p=-2q$, it equals $-3q=2C_{44}g$, and

$$
M_{111}=\frac{6C_{44}B}{B+4C_{44}}
=\frac{6(75)(410)}{410+300}=259.9\ {\rm GPa}.
$$

Multiplying both moduli by $1.10\times10^{-3}$ gives 126 MPa in a (100) grain and 286 MPa in a (111) grain. Relative to the average-film result of 209 MPa, these are 40 percent lower and 37 percent higher. They are limiting values for wide grains. In a film of mixed orientation whose grains are about as wide as the film is thick, neighbours share load and the grain stresses lie much closer together: for alternating (100) and (111) strips 1 µm wide on a rigid base, the stress across the strips is roughly 190 and 205 MPa.

**Why the mean in-plane stress of other orientations lies between.** Split the strain into a volume change, a diagonal part $d$ without volume change, and an off-diagonal part $o$, all in cube axes. The elastic energy per volume is

$$
U=\frac{B}{6}({\rm tr}\,\varepsilon)^2+\frac{C_{11}-C_{12}}{2}\,|d|^2+C_{44}|o|^2 ,
$$

where $|\cdot|^2$ is the sum of squared components. For copper the two shear moduli are 23.5 GPa and 75 GPa. Hence $U$ lies between the energies of two isotropic solids with the same volume stiffness, one having the smaller shear modulus and the other the larger. Zero traction on the face means that the strains not fixed by the wafer minimise $U$, so the minimum energies are ordered in the same way. That minimum is $\bar M\varepsilon^2$, where $\bar M\varepsilon$ is the mean of the two in-plane normal stresses. The (100) grain has $o=0$ and reaches the lower bound; the (111) grain has $d=0$ and reaches the upper one. In a less symmetric orientation the two in-plane stresses can differ, and then only their mean is bounded in this way.

### 5. Is the film still elastic?

The principal stresses are $\sigma,\sigma,0$. The von Mises stress, which is compared with the flow strength in a simple tension test, follows from

$$
\sigma_{\rm vM}^2=\tfrac12\left[(\sigma-\sigma)^2+(\sigma-0)^2+(0-\sigma)^2\right]=\sigma^2 .
$$

The average stress can thus be compared directly with 300 MPa: $209/300=0.70$. Starting without stress, the average film would reach its flow strength after a cooling of

$$
\theta_{\rm flow}=\frac{300\times10^6\ {\rm Pa}}
{(190\times10^9\ {\rm Pa})(11.0\times10^{-6}\ {\rm K^{-1}})}
=144\ {\rm K}.
$$

The elastic treatment is therefore consistent for the average film, with a limited margin. In a (111) grain the ratio is already 0.95. This second ratio is a rough guide. It holds for wide grains only, and a single grain yields by slip on particular planes and need not have the flow strength of the whole film. The (111) grain has the largest von Mises stress but not the largest shear stress on its slip systems: that is about 78 MPa, against about 94 MPa in a (122) grain. An initial tension above about 90 MPa would also use up the average margin. Once the film flows, the linear formula overestimates its stress.

### Comparison with a real metallized wafer

Copper is used in the metallization of GaAs devices, normally over a thin barrier layer that keeps it from diffusing into the GaAs. That layer is left out here. The thicknesses and temperatures chosen are plausible for a thin copper layer on a full-thickness wafer. Among the effects calculated, grain orientation matters most: a film made wholly of (111) grains would have a thermal stress of 286 MPa instead of 209 MPa. A measured biaxial modulus of the actual film would already include this effect. Real plated copper can also start with a growth stress, and it can relax by creep. As long as the film stays elastic, the first shifts the final stress by its own amount; the second can reduce it by an amount that the supplied data do not determine. For these reasons, about 0.2 GPa of tension is a suitable statement of the elastic estimate, and the three digits in 209 MPa reflect the supplied inputs rather than knowledge of a particular film. The numerical output lists the values used.

## Computed results

```
INPUTS (rough typical material values)
Film biaxial modulus: 190 GPa
Copper expansion: 17.0 ppm/K
GaAs expansion: 6.0 ppm/K
Expansion mismatch: 11.0 ppm/K
Start temperature: 393 K
End temperature: 293 K
Cooling: 100 K
Poisson ratio: 0.34 (no unit)
Film thickness: 1.0 um
Substrate thickness: 600 um
Copper C11, C12, C44: 168, 121, 75 GPa
GaAs C11, C12, C44: 119, 54, 59 GPa
Film flow strength: 300 MPa
Mismatch slope: 0.007 ppm/K^2
Modulus fall: 0.035 percent/K
RESULTS
Elastic in-plane strain: 0.110 percent
Thermal stress: 209.0 MPa (tension)
Thermal stress converted: 0.209 GPa
Young modulus E: 125.4 GPa
Wrong stress if E is used: 137.9 MPa
Elastic thickness strain: -0.113 percent
Force per film width: 209.0 N/m
NEGLECTED EFFECTS
Finite-strain correction: 0.17 percent
GaAs (100) biaxial modulus: 124.0 GPa
Substrate loss, formula: 1.02 percent
Substrate loss, numerical: 1.01 percent
Film stress with this loss: 206.9 MPa
Curvature size, formula: 0.0281 1/m
Curvature size, numerical: 0.0279 1/m
Wafer radius, numerical: 35.9 m
Varying-expansion effect: 3.2 percent
Modulus change in interval: 3.5 percent
Copper (100) grain modulus: 114.7 GPa
Copper (111) grain modulus: 259.9 GPa
Stress in (100) grain: 126 MPa
Stress in (111) grain: 286 MPa
Mean stress / flow strength: 0.70 (no unit)
(111) stress / flow strength: 0.95 (no unit)
Cooling to reach flow: 144 K
```
